# Superexchange and three-site hopping from the Hubbard model at strong coupling: verification in Python

```python
"""Strong-coupling limit of the Hubbard model H = T + U D.

T: hopping -t on each bond; D: number of doubly occupied sites.
Result under test, in the space without double occupancy (projector P):
  H_eff = P [T + J sum_bonds (S_i.S_j - n_i n_j/4) + H_3] P,  J = 4 t^2/U,
  H_3 = -(J/4) sum_i sum_{j != k} sum_s [ c+_ks c_js n_i,-s
                                        - c+_ks c_j,-s c+_i,-s c_is ],
with j, k neighbours of i.  Neglected: t^3/U^2 with holes, t^4/U^3 at
half filling.  Operators are stored for t = 1 and scaled when used.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants


def annihilators(modes):
    """Fermion annihilation matrices with Jordan-Wigner signs."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = []
    for m in range(modes):
        matrix = np.eye(1)
        for q in range(modes):
            factor = sign if q < m else lower if q == m else np.eye(2)
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


class Cluster:
    def __init__(self, sites, bonds):
        flat = annihilators(2 * sites)
        c = [[flat[2 * i], flat[2 * i + 1]] for i in range(sites)]
        n = [[a.T @ a for a in pair] for pair in c]
        dim = 4 ** sites
        one = np.eye(dim)
        directed = bonds + [(j, i) for i, j in bonds]
        self.double = np.rint(np.diag(sum(a @ b for a, b in n))).astype(int)
        self.up = np.rint(np.diag(sum(a for a, b in n))).astype(int)
        self.number = np.rint(np.diag(sum(a + b for a, b in n))).astype(int)

        # Hopping, sorted by the change it makes in the double occupancy
        self.T = -sum(c[i][s].T @ c[j][s] for i, j in directed for s in (0, 1))
        change = self.double[:, None] - self.double[None, :]
        self.Tp = np.where(change == 1, self.T, 0.0)
        self.Tm = np.where(change == -1, self.T, 0.0)
        self.T0 = np.where(change == 0, self.T, 0.0)
        self.Tp_formula = -sum(
            n[i][1 - s] @ c[i][s].T @ c[j][s] @ (one - n[j][1 - s])
            for i, j in directed for s in (0, 1))

        # Exchange and three-site terms, both in units of t^2/U
        self.P = np.diag((self.double == 0).astype(float))
        sz = [(a - b) / 2 for a, b in n]
        sp = [a.T @ b for a, b in c]
        exchange = np.zeros((dim, dim))
        for i, j in bonds:
            dot = sz[i] @ sz[j] + (sp[i] @ sp[j].T + sp[i].T @ sp[j]) / 2
            density = (n[i][0] + n[i][1]) @ (n[j][0] + n[j][1])
            exchange += 4 * (dot - density / 4)
        three = np.zeros((dim, dim))
        singlet_form = np.zeros((dim, dim))
        singlet_raise = np.zeros((dim, dim))
        for i in range(sites):
            near = [j for a, j in directed if a == i]
            b = {j: (c[i][0].T @ c[j][1].T - c[i][1].T @ c[j][0].T).T
                 / np.sqrt(2) for j in near}
            for j in near:
                pair = c[i][0].T @ c[i][1].T
                singlet_raise -= np.sqrt(2) * pair @ b[j]
                for k in near:
                    singlet_form -= 2 * b[k].T @ b[j]
                    if j == k:
                        continue
                    for s in (0, 1):
                        r = 1 - s
                        three -= c[k][s].T @ c[j][s] @ n[i][r]
                        three += (c[k][s].T @ c[j][r]
                                  @ c[i][r].T @ c[i][s])
        self.exchange = self.P @ exchange @ self.P
        self.three = self.P @ three @ self.P
        self.singlet_form = self.P @ singlet_form @ self.P
        self.singlet_raise = singlet_raise @ self.P

    def hubbard(self, t, U):
        return t * self.T + U * np.diag(self.double)

    def effective(self, t, U, with_three=True):
        second = self.exchange + (self.three if with_three else 0)
        return t * self.P @ self.T @ self.P + t * t / U * second

    def levels(self, matrix, electrons, up=None, projected=False):
        keep = self.number == electrons
        if up is not None:
            keep &= self.up == up
        if projected:
            keep &= self.double == 0
        index = np.flatnonzero(keep)
        return np.linalg.eigvalsh(matrix[np.ix_(index, index)])


def falloff(error):
    """Power p in error ~ U^-p at t = 1, from U = 200 and U = 400."""
    return np.log2(error(200.0) / error(400.0))


# ---- Operator identities, all fillings, cluster with triangles ----
kite = Cluster(4, [(0, 1), (1, 2), (2, 3), (3, 0), (0, 2)])
chain = Cluster(3, [(0, 1), (1, 2)])
dimer = Cluster(2, [(0, 1)])
identity_error = 0.0
for x in (kite, chain, dimer):
    second_order = -x.P @ x.Tm @ x.Tp @ x.P
    for left, right in ((x.Tp, x.Tp_formula),
                        (x.Tp @ x.P, x.singlet_raise),
                        (second_order, x.singlet_form),
                        (second_order, x.exchange + x.three)):
        identity_error = max(identity_error, np.abs(left - right).max())
assert identity_error < 1e-11

# ---- Half filling: no motion, no three-site term, no third order ----
half = np.diag((kite.number == 4).astype(float)) @ kite.P
assert np.abs(half @ kite.T0 @ half).max() < 1e-12
assert np.abs(half @ kite.three @ half).max() < 1e-12
third = np.abs(half @ kite.Tm @ kite.T0 @ kite.Tp @ half).max()
assert third < 1e-12
assert np.abs(kite.T0 @ kite.Tp @ half).max() > 0.5
hole = np.diag((kite.number == 3).astype(float)) @ kite.P
assert np.abs(hole @ kite.three @ hole).max() > 0.5


# ---- The two rotations, carried out numerically with one hole ----
def rotated_errors(U):
    index = np.flatnonzero(kite.number == 3)
    block = np.ix_(index, index)
    Tp, Tm, T0 = kite.Tp[block], kite.Tm[block], kite.T0[block]
    S1 = (Tp - Tm) / U
    S2 = (Tp @ T0 - T0 @ Tp + Tm @ T0 - T0 @ Tm) / U ** 2
    first = expm(S1) @ kite.hubbard(1.0, U)[block] @ expm(-S1)
    both = expm(S2) @ first @ expm(-S2)
    low = kite.double[index] == 0
    target = kite.effective(1.0, U)[block]
    return (np.linalg.norm(first[np.ix_(~low, low)]),
            np.linalg.norm(both[np.ix_(~low, low)]),
            np.linalg.norm((both - target)[np.ix_(low, low)]))


rotation_powers = [falloff(lambda U, m=m: rotated_errors(U)[m])
                   for m in range(3)]
assert np.allclose(rotation_powers, [1, 2, 2], atol=0.15), rotation_powers


# ---- Spectra: exact low levels against the effective Hamiltonian ----
def level_error(U, electrons, with_three=True):
    approx = kite.levels(kite.effective(1.0, U, with_three), electrons,
                         projected=True)
    exact = kite.levels(kite.hubbard(1.0, U), electrons)[:len(approx)]
    return np.abs(exact - approx).max()


power_half = falloff(lambda U: level_error(U, 4))
power_hole = falloff(lambda U: level_error(U, 3))
power_dropped = falloff(lambda U: level_error(U, 3, False))
spectrum_powers = [power_half, power_hole, power_dropped]
assert np.allclose(spectrum_powers, [3, 2, 1], atol=0.15), spectrum_powers

print(f"largest operator-identity error (t = 1): {identity_error:.1e}")
print("four-site cluster with triangles, errors ~ U^-p:")
print(f"  D-changing block after first rotation: p = {rotation_powers[0]:.2f}")
print(f"  D-changing block after both rotations: p = {rotation_powers[1]:.2f}")
print(f"  D=0 block minus H_eff, one hole: p = {rotation_powers[2]:.2f}")
print(f"  levels, half filling: p = {power_half:.2f}")
print(f"  levels, one hole, full H_eff: p = {power_hole:.2f}")
print(f"  levels, one hole, H_3 dropped: p = {power_dropped:.2f}")

# ---- Worked example ----
t, U = 0.4, 8.0
J = 4 * t * t / U
kelvin = J * constants.e / constants.k
print(f"t = {t:.2f} eV, U = {U:.2f} eV, t/U = {t / U:.3f}")
print(f"J = 4t^2/U = {1000 * J:.2f} meV = {kelvin:.0f} K")

singlet = dimer.levels(dimer.hubbard(t, U), 2)[0]
triplet = dimer.levels(dimer.hubbard(t, U), 2, up=2)[0]
gap = triplet - singlet
assert abs(gap - (np.sqrt(U * U + 16 * t * t) - U) / 2) < 1e-12
print(f"two sites: exact singlet-triplet gap = {1000 * gap:.2f} meV")

full = chain.levels(chain.hubbard(t, U), 3)[0]
spin = chain.levels(chain.effective(t, U), 3, projected=True)[0]
assert abs(spin + 1.5 * J) < 1e-12
print("three-site chain, three electrons, ground energy:")
print(f"  exact = {1000 * full:.2f} meV, -3J/2 = {1000 * spin:.2f} meV")

print("three-site chain, two electrons (one hole), energies in meV:")
for U_now in (4.0, 8.0, 16.0):
    x = t * t / U_now
    H = chain.hubbard(t, U_now)
    exact = chain.levels(H, 2)[0]
    trip = chain.levels(H, 2, up=2)[0]
    kept = chain.levels(chain.effective(t, U_now), 2, projected=True)[0]
    dropped = chain.levels(chain.effective(t, U_now, False), 2,
                           projected=True)[0]
    # Even singlets: ends, symmetric bond, middle pair, symmetric end pair
    r = np.sqrt(2)
    small = np.array([[0, -r * t, 0, 0],
                      [-r * t, 0, -2 * t, -r * t],
                      [0, -2 * t, U_now, 0],
                      [0, -r * t, 0, U_now]])
    assert abs(np.linalg.eigvalsh(small)[0] - exact) < 1e-11
    assert abs(trip + r * t) < 1e-12
    assert abs(kept + 3 * x + np.sqrt(2 * t * t + 9 * x * x)) < 1e-11
    assert abs(dropped + 2 * x + np.sqrt(2 * t * t + 4 * x * x)) < 1e-11
    assert abs(kept - exact) < abs(dropped - exact)
    print(f" U = {U_now:.0f} eV: triplet = {1000 * trip:.2f}, "
          f"3t^2/U = {3000 * x:.2f}, 2t^2/U = {2000 * x:.2f}")
    print(f"  singlet: exact = {1000 * exact:.2f}, "
          f"full H_eff = {1000 * kept:.2f}, no H_3 = {1000 * dropped:.2f}")
    print(f"  triplet - singlet: exact = {1000 * (trip - exact):.2f}, "
          f"full H_eff = {1000 * (trip - kept):.2f}, "
          f"no H_3 = {1000 * (trip - dropped):.2f}")

print("checks complete")
```

Running it gives:

```
largest operator-identity error (t = 1): 8.9e-16
four-site cluster with triangles, errors ~ U^-p:
  D-changing block after first rotation: p = 1.01
  D-changing block after both rotations: p = 1.99
  D=0 block minus H_eff, one hole: p = 2.00
  levels, half filling: p = 3.00
  levels, one hole, full H_eff: p = 2.01
  levels, one hole, H_3 dropped: p = 0.99
t = 0.40 eV, U = 8.00 eV, t/U = 0.050
J = 4t^2/U = 80.00 meV = 928 K
two sites: exact singlet-triplet gap = 79.22 meV
three-site chain, three electrons, ground energy:
  exact = -118.82 meV, -3J/2 = -120.00 meV
three-site chain, two electrons (one hole), energies in meV:
 U = 4 eV: triplet = -565.69, 3t^2/U = 120.00, 2t^2/U = 80.00
  singlet: exact = -677.54, full H_eff = -698.27, no H_3 = -651.31
  triplet - singlet: exact = 111.85, full H_eff = 132.59, no H_3 = 85.63
 U = 8 eV: triplet = -565.69, 3t^2/U = 60.00, 2t^2/U = 40.00
  singlet: exact = -624.08, full H_eff = -628.86, no H_3 = -607.10
  triplet - singlet: exact = 58.39, full H_eff = 63.17, no H_3 = 41.41
 U = 16 eV: triplet = -565.69, 3t^2/U = 30.00, 2t^2/U = 20.00
  singlet: exact = -595.35, full H_eff = -596.48, no H_3 = -586.04
  triplet - singlet: exact = 29.66, full H_eff = 30.79, no H_3 = 20.35
checks complete
```
